# Why Strain Restores Even-Order Satellites of a Symmetric Superlattice

Shift a symmetric two-layer superlattice by half its period and layer A lands on layer B. Anything that merely distinguishes A from B, measured from its mean, changes sign under this shift. A wave scattered into satellite $n$ acquires the factor $(-1)^n$ under the same shift. For even $n$ the two halves of the period therefore cancel. This symmetry fixes the form of the answer: an even satellite needs a quantity that does not change sign, and a product of two sign-changing quantities is of that kind. Composition alone supplies one factor. Strain supplies another.

**The model and its even zeros**

Let one period contain $N$ monolayers of A followed by $N$ of B. Each monolayer is a slab of thickness $d$ that scatters with amplitude $f_A$ or $f_B$ from its mid-plane, at

$$x_j=(j+\tfrac12)d,\qquad j=0,\dots,2N-1 .$$

The period is $\Lambda=2Nd$. Scattering is kinematic: each wave scatters once, and refraction and absorption are ignored. The amplitude of one period is

$$F=\sum_{j=0}^{2N-1}f_j\,e^{iqx_j},$$

where $q$ is the momentum transfer along the growth direction. Successive periods add in phase when $q\Lambda$ is a multiple of $2\pi$, so

$$q=\frac{2\pi p}{\Lambda},\qquad p=2Nm+n .$$

Here $m$ labels a fundamental reflection of the average lattice, where $qd=2\pi m$, and $n$ counts satellites from it. Nonzero multiples of $2N$ are excluded from $n$, since they are other fundamentals.

Moving by $N$ monolayers multiplies the phase factor by $e^{iqNd}=e^{i\pi p}=(-1)^n$, because $2Nm$ is even. For any property $g_j$ of the monolayers, pairing $j$ with $j+N$ gives

$$\sum_{j=0}^{2N-1}g_je^{iqx_j}=\sum_{j=0}^{N-1}\left[g_j+(-1)^n g_{j+N}\right]e^{iqx_j}. \tag{1}$$

If $g_{j+N}=-g_j$, every bracket vanishes for even $n$. If $g_{j+N}=g_j$, every bracket vanishes for odd $n$.

Split the scattering amplitude as $f_j=\bar f+\delta f_j$, with $\bar f=(f_A+f_B)/2$. The deviation $\delta f_j$ is $+\Delta f/2$ in A and $-\Delta f/2$ in B, where $\Delta f=f_A-f_B$. It changes sign under the half-period shift and gives nothing at even $n$. The uniform part $\bar f$ is a geometric series with ratio $e^{iqd}$. Its sum contains $1-e^{2iqNd}=0$, while its denominator $1-e^{iqd}$ is nonzero at a satellite, so it vanishes too. Hence $F_n=0$ for every nonzero even satellite.

The proof uses only the sign change of $\delta f_j$, not the sharpness of the interfaces. Interdiffusion that spreads A into B exactly as it spreads B into A keeps that sign change and does not restore even orders. If atoms spread faster in one material than in the other, the sign change is lost and even orders can return without strain.

For odd $n$ the bracket in (1), with $g_j=f_j$, is $f_A-f_B=\Delta f$. The remaining sum over one layer is

$$\sum_{j=0}^{N-1}e^{iqd(j+1/2)}=\frac{e^{iqd/2}\,(1-e^{iqNd})}{1-e^{iqd}}=\frac{i\,(1-e^{iqNd})}{2\sin(qd/2)}. \tag{2}$$

Since $e^{iqNd}=-1$, its modulus is $1/|\sin(qd/2)|$. With $qd/2=\pi m+a$ and $a=\pi n/2N$,

$$|F_n|=\frac{|\Delta f|}{|\sin a|}\qquad(n\ \text{odd, no strain}).$$

**What strain adds**

Now let the spacings be $d_A=d(1+\varepsilon)$ and $d_B=d(1-\varepsilon)$. "Strain" here means this difference in spacing from the average lattice, whatever its origin. The period is unchanged.

Relative to the average lattice, monolayer $j$ of A is displaced by $(j+\tfrac12)\varepsilon d$. Its partner in B is displaced by $N\varepsilon d-(j+\tfrac12)\varepsilon d$, because the expansion accumulated in A is gradually undone in B. The two add up to $N\varepsilon d$, so the mean displacement is $N\varepsilon d/2$. It contributes only a common phase. What remains is

$$u_j=\left(j+\tfrac12-\tfrac N2\right)\varepsilon d,\qquad u_{j+N}=-u_j\qquad(0\le j<N).$$

The displacement also changes sign under the half-period shift. Its largest value, reached at the interfaces, is $N\varepsilon d/2$, and the corresponding phase is

$$\beta=q\,\frac{N\varepsilon d}{2}=\frac{\pi p\,\varepsilon}{2}.$$

Expand the displaced phase factor for small $\beta$:

$$F=\sum_j(\bar f+\delta f_j)\left(1+iqu_j-\tfrac12q^2u_j^2+\dots\right)e^{iqx_j}.$$

Equation (1) sorts the terms. Both $\delta f_j$ and $\bar f\,iqu_j$ change sign and feed odd satellites only. The products $\delta f_j\,iqu_j$ and $\bar f\,q^2u_j^2$ keep their sign and feed even satellites.

The strain profile is itself a symmetric square wave and has no even harmonics to offer. Even satellites return because the diffracted wave depends on displacement through an exponential and multiplies it by the composition.

**The closed result**

The sums can be done without expanding. Let $\varphi_A=qNd_A=\pi p(1+\varepsilon)$ and $\varphi_B=qNd_B=\pi p(1-\varepsilon)$ be the phases accumulated across the layers. Equation (2) applies to each layer, and layer B starts with the extra phase $\varphi_A$:

$$F=\frac i2\left[\frac{f_A(1-e^{i\varphi_A})}{\sin(\varphi_A/2N)}+\frac{f_B\,e^{i\varphi_A}(1-e^{i\varphi_B})}{\sin(\varphi_B/2N)}\right].$$

Because $\varphi_A+\varphi_B=2\pi p$, the second numerator is $f_B(e^{i\varphi_A}-1)$. The factor $1-e^{i\varphi_A}$ comes out, leaving a minus sign between the two terms. Its modulus is $2|\sin(\varphi_A/2)|=2|\sin(\pi p/2+\beta)|$, which is $2|\sin\beta|$ for even $n$ and $2|\cos\beta|$ for odd $n$. The denominators contain $\varphi_{A,B}/2N=\pi m+a\pm\beta/N$, and the sign $(-1)^m$ is common to both. For even $n$,

$$|F_n|=|\sin\beta|\left|\frac{f_A}{\sin(a+\beta/N)}-\frac{f_B}{\sin(a-\beta/N)}\right|. \tag{3}$$

For odd $n$, $|\cos\beta|$ replaces $|\sin\beta|$.

To recover the two products, use $1/\sin(a\pm b)\approx1/\sin a\mp b\cos a/\sin^2a$ with $b=\beta/N$ much smaller than $|a|$, and $\sin\beta\approx\beta$:

$$|F_n|\approx\left|\beta\,\frac{\Delta f}{\sin a}-\frac{2\bar f\beta^2\cos a}{N\sin^2a}\right|\qquad(n\ \text{even}). \tag{4}$$

The first term is composition times displacement, and the second is displacement squared. If $\Delta f=0$, only the second survives, so wherever $\cos a\neq0$ the even amplitude of a purely strained superlattice grows as $\varepsilon^2$ and its intensity as $\varepsilon^4$. With contrast present, the amplitude starts linearly in $\varepsilon$.

**A superlattice of AlAs and GaAs**

Take A as AlAs and B as GaAs, grown coherently on GaAs, near the 004 reflection ($m=2$). The inputs are rough typical values: $N=15$, $d=0.283$ nm, $\varepsilon=0.0014$, wavelength 0.154 nm, and scattering amplitudes $f_A=32$ and $f_B=46$ electrons per anion–cation pair, held fixed across the satellites. Thus $\Delta f=-14$ and $\bar f=39$. These amplitudes are somewhat high: free atoms at this angle, without thermal motion or anomalous dispersion, scatter about 28.3 and 40.8 electrons per pair (Hartree–Fock atomic densities). Using those values would lower the strained amplitudes below by 10 to 12% and change their ratios by under 2%. Letting them also fall with angle across the satellites would reduce the intensity ratio of $n=+2$ to $n=-2$ from 2.9 to about 2.7. The period is 8.49 nm. AlAs has the larger spacing here because its natural lattice is slightly larger and, squeezed in the plane to fit GaAs, it expands along the growth direction. Each cause supplies roughly half of the difference, so layers at their natural spacings would also show even satellites, only weaker.

For $n=+2$, $p=62$ and $\beta=\pi\times62\times0.0014/2=0.136$. The two terms of (4) have sizes

$$\frac{0.1363\times14}{\sin(\pi/15)}=9.18,\qquad \frac{2\times39\times0.1363^2\cos(\pi/15)}{15\sin^2(\pi/15)}=2.19$$

electrons. Both are negative, so they add to 11.37. The full expression (3) gives 11.35. The satellites compare as follows, with amplitudes in electrons per period and $2\theta$ from $\sin\theta=q\lambda/4\pi$:

| $n$ | $2\theta$ (deg) | no strain | strain |
|---|---|---|---|
| −2 | 63.5 | 0 | 6.67 |
| −1 | 64.7 | 133.9 | 72.4 |
| 0 | 65.9 | 1170 | 1167 |
| +1 | 67.2 | 133.9 | 197.1 |
| +2 | 68.4 | 0 | 11.35 |

The restored peaks are weak: relative to the zeroth order, their intensities are $9.5\times10^{-5}$ for $n=+2$ and $3.3\times10^{-5}$ for $n=-2$. They differ by a factor of 2.9 mainly because $\sin a$ changes sign with $n$ while the second term of (4) does not, so the terms add on one side and subtract on the other. The first-order satellites are unequal for a related reason: there, composition and displacement each contribute separately, and they too add on one side and subtract on the other.

Subtraction can become complete. For thick layers and satellite orders much smaller than $N$, $\sin x\approx x$ turns (3) into

$$|F_n|\approx N|\sin\beta|\,\frac{|\Delta f\,\pi n/2-2\bar f\beta|}{|(\pi n/2)^2-\beta^2|},$$

which vanishes when $\Delta f\,\pi n/2=2\bar f\beta$. For $n=-2$, a numerical root of the full expression puts this at $\varepsilon=0.0063$, about 4.5 times the strain used here. Even satellites also vanish if $\sin\beta=0$ while the other factor stays finite. Strain therefore restores them generically, not at every value of strain.

**Strain or a miscounted monolayer?**

An even satellite does not by itself prove strain. Move one monolayer from B to A, without strain. The uniform part still sums to zero, so $F$ is $\Delta f$ times the sum over $N+1$ monolayers:

$$|F_n|=|\Delta f|\left|\frac{\sin[(N+1)a]}{\sin a}\right|=|\Delta f|\qquad(n\ \text{even}),$$

since $(N+1)a=\pi n/2+a$. That is 14 electrons, more than strain produces at $n=+2$.

The two causes depend differently on the fundamental. At fixed scattering amplitudes the thickness error gives the same 14 electrons near every $m$. The strain contribution contains $\beta\propto p$: for $n=+2$ it is 0.30, 5.3 and 11.35 electrons at $m=0$, 1 and 2. A real comparison must also allow for the change of $f_A$ and $f_B$ between reflections. In these crystals the anion and cation planes are half a monolayer apart, so they scatter in opposition at $m=1$ and together at $m=2$.

Of the assumptions tested here, equal monolayer counts affect the amplitude most. With strain present, 16 monolayers of AlAs and 14 of GaAs give 28.4 electrons at $n=+2$; the reverse error gives 6.1. The intensity is then multiplied by about 6.2 or 0.29. The other corrections computed here are smaller. Replacing each monolayer's composition by a weighted mean of itself and its neighbours, with weights ¼, ½, ¼, lowers it to 10.9. Placing anions and cations on separate planes leaves it at 11.4.

Refraction and repeated scattering do break the strict cancellation. A plane-by-plane transfer matrix, which carries the forward and backward waves through one period, includes both. With 46 and 64 electrons per pair setting the refraction of AlAs and GaAs, it gives an equivalent amplitude of 0.044 electrons for the unstrained $n=+2$ satellite, against 11.4 with strain. Almost all of this comes from the difference in refraction between the layers, which acts like a tiny extra strain. With equal refraction in both layers, repeated scattering leaves only about $3\times10^{-5}$ electrons. The even zero is thus a kinematic result, but a good one here.

In a film of 40 periods, 340 nm thick, the satellite amplitude adds up to $40\times11.35=454$ electrons. The tail of the GaAs substrate reflection, from the geometric series of a half-infinite crystal, is $f_B/|2\sin(qd_B/2)|=116$ electrons at the same angle. Their relative phase is fixed by the layer sequence and by the spacing at the substrate interface. An arbitrary phase could multiply the intensity there by anything from about 0.55 to 1.6, but coherent growth puts the two nearly in quadrature. For even $n$, $1-e^{i\varphi_A}=-2i\sin\beta\,e^{i\beta}$ makes $F$ a real number times $e^{i\beta}$, while the tail $f_B/[2i\sin(qd_B/2)]$ is imaginary. The phase difference is $90^\circ-\beta\approx82^\circ$ and the factor is 1.13 when the film starts with AlAs; starting with GaAs gives $98^\circ$ and 1.00. The peak stands well above the tail, but its height is a poor measure of strain unless the monolayer counts are known, and the substrate adds a correction of up to about 13% in intensity.
